# Binding of a donor at an impenetrable semiconductor interface

## 1. Definitions and conventions

A semiconductor of relative permittivity $\varepsilon$ fills the half-space $z>0$. Its conduction band has one minimum with isotropic effective mass $m$. A donor of charge $+e$ sits on the interface, at the origin, and binds one electron. The wall is impenetrable, so $\psi=0$ at $z=0$. The electron has the potential energy it would have in the bulk, which means that image charges are absent:

$$H_{\rm phys}=-\frac{\hbar^2}{2m}\nabla^2-\frac{e^2}{4\pi\varepsilon_0\varepsilon r},\qquad z>0 .$$

The zero of energy is the conduction-band edge far from the donor. Binding energies $B$ are positive and are measured from the bottom of the continuum, which is this same zero unless stated otherwise.

The natural length and energy are

$$a^*=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{me^2},\qquad \mathrm{Ha}^*=\frac{\hbar^2}{m a^{*2}}=\frac{e^2}{4\pi\varepsilon_0\varepsilon a^*}=2\,\mathrm{Ry}^* .$$

With lengths in $a^*$, the kinetic term carries the factor $\hbar^2/(ma^{*2})$ and the potential the factor $e^2/(4\pi\varepsilon_0\varepsilon a^*)$. Both equal $\mathrm{Ha}^*$, so in these units

$$H=-\tfrac12\nabla^2-\frac1r,\qquad \psi(x,y,0)=0. \tag{1}$$

The same donor deep in the bulk has the ground state $e^{-r}$ with energy $-\tfrac12\,\mathrm{Ha}^*=-\mathrm{Ry}^*$. That function is non-zero on the plane $z=0$, so the wall excludes it. The result for the interface donor is

$$\psi_0=\frac{z\,e^{-r/2}}{\sqrt{16\pi}},\qquad E_0=-\tfrac18\,\mathrm{Ha}^*=-\tfrac14\,\mathrm{Ry}^* . \tag{2}$$

## 2. Reduction to bulk hydrogen

Extend a solution of (1) to $z<0$ by $\psi(x,y,-z)=-\psi(x,y,z)$. The extended function is continuous, because it vanishes on the plane. Its $z$-derivative is even in $z$ and therefore also continuous, so the Laplacian produces no surface term. Since $1/r$ is even in $z$, the extension solves the bulk equation with the same energy. Conversely, every odd bulk solution vanishes at $z=0$ and solves (1). The half-space problem is thus the odd sector of bulk hydrogen. That sector keeps scattering states down to zero energy, so the wall does not move the continuum edge.

The reflection $z\to-z$ sends $\theta\to\pi-\theta$ at fixed azimuth and multiplies $Y_{lm}$ by $(-1)^{l+m}$. Allowed states have $l+m$ odd. For given $l$ there are $l$ such values of $m$, so the level $n$ has

$$E_n=-\frac{1}{2n^2},\qquad \sum_{l=0}^{n-1}l=\frac{n(n-1)}2\ \text{orbital states}.$$

There is none for $n=1$ and one for $n=2$, with $l=1$, $m=0$: the $2p_z$ orbital. The next level, at $-\tfrac1{18}\,\mathrm{Ha}^*$, has three.

## 3. Direct verification and minimality

To verify (2), put $g=e^{-r/2}$. Then

$$\nabla^2g=g''+\frac2r g'=\Big(\frac14-\frac1r\Big)g,\qquad 2\,\partial_zg=2\,\frac zr\Big(-\frac12\Big)g=-\frac zr\,g,$$

$$\nabla^2(zg)=z\nabla^2g+2\,\partial_zg=\Big(\frac14-\frac2r\Big)zg .$$

Multiplying by $-\tfrac12$ gives $(-\tfrac18+\tfrac1r)zg$. The Coulomb term cancels $1/r$ and leaves $-\tfrac18zg$.

That no lower state exists can be shown without the hydrogen spectrum. Because $\psi_0>0$ for $z>0$, any real trial function can be written $\phi=\psi_0\chi$. Expanding the gradient and regrouping,

$$|\nabla\phi|^2=\nabla\psi_0\cdot\nabla(\psi_0\chi^2)+\psi_0^2|\nabla\chi|^2 .$$

Integrate the first term by parts. The wall term is proportional to $\phi^2\,\partial_z\psi_0/\psi_0\sim\phi^2/z$, which vanishes for smooth $\phi$ that is zero on the wall. What remains is $-\int\psi_0\chi^2\nabla^2\psi_0$, and the wave equation gives $-\tfrac12\nabla^2\psi_0=(1/r-\tfrac18)\psi_0$. Hence

$$\tfrac12\!\int|\nabla\phi|^2=\int\Big(\frac1r-\frac18\Big)\phi^2+\tfrac12\!\int\psi_0^2|\nabla\chi|^2 ,$$

$$\langle\phi|H+\tfrac18|\phi\rangle=\tfrac12\int\psi_0^2\,|\nabla\chi|^2\;\ge0. \tag{3}$$

A complex function is treated by applying (3) to its real and imaginary parts. Equality requires constant $\chi$, so the ground state is unique apart from spin.

## 4. Size of the state

On the half-space, $\psi_0^2\propto r^2\mu^2e^{-r}$ with $\mu=\cos\theta$ between 0 and 1. The norm integral is $2\pi\cdot\tfrac13\cdot\int_0^\infty r^4e^{-r}dr=2\pi\cdot\tfrac13\cdot24=16\pi$, which fixes the prefactor in (2). Averages follow as ratios:

$$\langle r\rangle=\frac{5!}{4!}=5,\qquad \langle z\rangle=5\cdot\frac{\int_0^1\mu^3d\mu}{\int_0^1\mu^2d\mu}=5\cdot\frac{1/4}{1/3}=\frac{15}4,\qquad \Big\langle\frac1r\Big\rangle=\frac{3!}{4!}=\frac14 .$$

The potential energy is $-\tfrac14$ and the kinetic energy $+\tfrac18$. The bulk state has $\langle r\rangle=\tfrac32$, so the interface state is more than three times larger. This size makes it sensitive to weak fields and to screening.

## 5. Donor depth and a leaky wall

**Depth.** Put the donor at $z=d$ with $d\ll1$. For $r>d$ the potential changes by

$$-\frac1{|\mathbf r-d\hat z|}+\frac1r=-\frac{d\,\mu}{r^2}+O(d^2).$$

The region $r\lesssim d$ contributes at order $d^4$: density $d^2$, volume $d^3$, potential $1/d$. To first order,

$$\Delta E=-d\,\Big\langle\frac{\mu}{r^2}\Big\rangle=-d\cdot\frac{2!}{4!}\cdot\frac{1/4}{1/3}=-\frac d{16}. \tag{4}$$

For larger depths, keep the donor fixed and move the wall away. The allowed region grows, every old trial function remains allowed, and the ground energy cannot rise. Within this model the binding therefore goes monotonically from $\tfrac14\mathrm{Ry}^*$ at $d=0$ to $\mathrm{Ry}^*$ for $d\gg1$. In this image-free model, randomly placed donors near the interface have a spread of levels between these limits. The limits do not survive the image terms of Section 6: for the example of Section 7 ($\mathrm{Ry}^*=25.5$ meV) the binding then starts at 11.1 meV on the wall, reaches 27.0 meV at a depth of 7 nm and is 26.7 meV at 12 nm.

**Penetration.** Let the barrier have finite height $V_b$ and mass $m_{\rm ox}$. Inside it the wave decays as $e^{\kappa z}$ for $z<0$, with $\kappa=\sqrt{2m_{\rm ox}V_b}/\hbar$, if the binding energy, the lateral motion and the donor potential there are negligible beside $V_b$. Continuity of $\psi$ and of $(1/m)\partial_z\psi$ gives

$$\psi=\delta\,\partial_z\psi\ \text{ at } z=0^+,\qquad \delta=\frac{m_{\rm ox}}{m\kappa}.$$

Let $\psi$ with energy $E$ obey this condition. Multiply its equation by $\psi_0$, subtract the equation of $\psi_0$ times $\psi$, and integrate. With the outward normal along $-z$ and $\psi_0=0$ on the plane,

$$(E-E_0)\int\psi_0\psi=-\tfrac12\int\psi\,\partial_z\psi_0\,dS=-\tfrac\delta2\int\partial_z\psi\,\partial_z\psi_0\,dS .$$

To first order $\psi$ may be replaced by $\psi_0$ on the right. On the plane $\partial_z\psi_0=e^{-\rho/2}/\sqrt{16\pi}$, where $\rho$ is the distance from the donor, so

$$\Delta E=-\frac\delta2\cdot\frac{2\pi}{16\pi}\int_0^\infty\rho\,e^{-\rho}d\rho=-\frac\delta{16}. \tag{5}$$

The slopes in (4) and (5) agree for a simple reason. The condition $\psi=\delta\,\partial_z\psi$ makes the linear continuation of $\psi$ vanish at $z=-\delta$. To first order the wall has retreated by $\delta$, which leaves the donor at depth $\delta$.

## 6. Image charges

Let the insulator have permittivity $\varepsilon_i$. For a unit charge at height $z_0$ in the semiconductor, let $R$ be the distance from the charge and $R'$ the distance from its mirror point. In Gaussian form, try the potential $(1/R+\gamma/R')/\varepsilon$ for $z>0$ and $t/R$ for $z<0$. On the plane $R=R'$, while $\partial_z(1/R)=z_0/R^3$ and $\partial_z(1/R')=-z_0/R^3$. Continuity of the potential and of the normal displacement requires

$$\frac{1+\gamma}\varepsilon=t,\qquad 1-\gamma=\varepsilon_i t\quad\Longrightarrow\quad \gamma=\frac{\varepsilon-\varepsilon_i}{\varepsilon+\varepsilon_i}.$$

Two terms change. As $z_0\to0$ the donor and its image merge, and the attraction becomes $-(1+\gamma)/r$. The electron also sees its own image, at distance $2z$. For $\gamma>0$ the force is repulsive, $\gamma/(2z)^2$, and bringing the electron in from infinity costs $\int_z^\infty\gamma\,dz'/(4z'^2)=\gamma/(4z)$.

Take the trial function $ze^{-ar}$. Scaling the averages of Section 4 from $a=\tfrac12$ gives kinetic energy $a^2/2$ and $\langle1/r\rangle=a/2$. Also

$$\Big\langle\frac1z\Big\rangle=\Big\langle\frac1r\Big\rangle\frac{\int_0^1\mu\,d\mu}{\int_0^1\mu^2d\mu}=\frac a2\cdot\frac{1/2}{1/3}=\frac{3a}4 .$$

The energy is $E(a)=\tfrac12a^2-a\big[\tfrac{1+\gamma}2-\tfrac{3\gamma}{16}\big]$. Its minimum lies at $a$ equal to the bracket, which yields the upper bound

$$E\le-\frac12\Big(\frac12+\frac{5\gamma}{16}\Big)^2 . \tag{6}$$

To first order in $\gamma$ this equals $-\tfrac18-\tfrac5{32}\gamma$, the result of perturbation theory. The stronger donor attraction outweighs the electron's self-repulsion, so an insulator of lower permittivity deepens the level. If $\varepsilon_i>\varepsilon$, then $\gamma<0$ and the electron is attracted to its own image even without a donor. The continuum then starts at the image-bound subband, at $-\gamma^2/32$ (one-dimensional hydrogen of strength $|\gamma|/4$), and $B$ must be measured from there.

## 7. Worked example: SnO2 on SiO2

SnO2 has a single conduction-band minimum with a mildly anisotropic mass, for which the ideal model uses one average value. Rough typical values are $m=0.27\,m_e$ and $\varepsilon=12$. With $a_0$ and Ry the atomic Bohr radius and Rydberg energy,

$$a^*=\frac{12}{0.27}\,a_0=2.35\ \text{nm},\qquad \mathrm{Ry}^*=\frac{0.27}{12^2}\,\mathrm{Ry}=25.5\ \text{meV},\qquad B=\frac{25.5}4=6.4\ \text{meV}.$$

The electron is on average $5a^*=11.8$ nm from the donor and $3.75a^*=8.8$ nm from the wall.

The corrections below are taken one at a time, with everything else as in the ideal model. They need not add: images and a depth of 0.3 nm nearly do (11.6 meV either way), but images and a uniform field of 0.1 MV/cm together give 31 meV, against 23 meV from the sum of the separate shifts. Where a binding energy is called computed, it comes from a Rayleigh–Ritz diagonalization on the half-space. The basis functions are $e^{-ar}$ times polynomials in $r$ and $\mu$, made to vanish on the wall. For the leaky wall they are free there and the surface energy $(1/2\delta)\int\psi^2dS$ is added.

**Images.** For SiO2, $\varepsilon_i=3.9$ and $\gamma=8.1/15.9=0.509$. Equation (6) gives $E\le-\tfrac12(0.659)^2=-0.217\,\mathrm{Ha}^*$, a binding of at least 11.1 meV. The computed value agrees with this bound within 1% and is 75% above the ideal one.

**Anisotropy.** Let the crystal axis be normal to the wall, with rough masses $0.30\,m_e$ in the plane and $0.23\,m_e$ along the normal, and permittivities 14 and 10 respectively. The donor potential becomes

$$-\frac{\varepsilon}{\sqrt{\varepsilon_{xy}\varepsilon_z\rho^2+\varepsilon_{xy}^2z^2}},$$

which follows from rescaling $z$ in the anisotropic Poisson equation. The computed binding is 5.0 meV, a drop of 22%. The orbital points along the normal, where the attraction is weaker by the factor $12/14$ and the mass is lighter. Motion along the normal carries three fifths of the kinetic energy of a $p_z$ orbital, so the changed masses multiply that energy by $\tfrac35\cdot\tfrac{0.27}{0.23}+\tfrac25\cdot\tfrac{0.27}{0.30}=1.06$. Both effects reduce the binding. The same parameters lower the bulk ground-state binding by 8%, so part of the drop reflects the chosen averages. The result depends on orientation: with the crystal axis in the plane of the wall the binding is 6.4 meV, essentially unchanged.

**Depth and penetration.** A donor 0.3 nm deep has $d=0.128$. Equation (4) adds $0.128\times51.0/16=0.41$ meV, and the computed binding is 6.8 meV. For a rough barrier of 3.5 eV and oxide mass of $0.4\,m_e$, $\delta=0.24$ nm. Equation (5) adds 0.33 meV, and the computed binding is 6.7 meV. These are corrections of 7% and 6%.

**Gate field.** A field $F$ pressing the electron to the wall adds $eFz$. It ceases to be a small perturbation well before $eF\langle z\rangle=B$, which happens at

$$F=\frac{6.4\ \text{mV}}{8.8\ \text{nm}}\approx0.007\ \text{MV/cm}.$$

Such a field confines the electron along the normal even without the donor. At 0.1 MV/cm, in scaled units, $f=eFa^*/\mathrm{Ha}^*=23.5/51.0=0.46$. The equation $-\tfrac12u''+fzu=Eu$ becomes Airy's equation in $s=(2f)^{1/3}(z-E/f)$. Requiring $u=0$ at $z=0$ puts the lowest subband at $E=2.338\,(f^2/2)^{1/3}\,\mathrm{Ha}^*=56.5$ meV above the band edge at the wall. The computed donor level lies 18 meV below this subband, nearly three times the flat-band binding. This figure assumes a uniform field and no other electrons. In n-type material the field ends on accumulated electrons, $\varepsilon\varepsilon_0F/e=6.6\times10^{11}$ cm$^{-2}$, about 12 nm apart. In a self-consistent Schrödinger–Poisson solution at 300 K they halve the field about 7 nm from the wall (a classical layer would do so at 5 nm), and the local screening length at their density peak is about 5 nm. A local linear-screening estimate then gives only about 6.6 meV, a figure that depends on how the screening is modelled.

For very strong fields, with confinement much thinner than $a^*$, the lateral problem becomes two-dimensional hydrogen. There $e^{-2\rho}$ has energy $-2\,\mathrm{Ha}^*$, a binding of $4\,\mathrm{Ry}^*$. The example is far from that limit. A uniform field of opposite sign lowers the potential without limit away from the wall (in n-type material it ends at the edge of the depletion layer), and the level becomes a resonance that can ionize by tunnelling.

**Screening.** At 300 K and a free-electron density $n=10^{16}$ cm$^{-3}$, the Debye length $\sqrt{\varepsilon\varepsilon_0k_BT/(e^2n)}$ is 41 nm, or $\lambda=17.6$. A simple estimate replaces $-1/r$ by $-e^{-r/\lambda}/r$ and ignores the missing carriers on the oxide side. The average of this potential in $\psi_0$ gives the bound

$$E\le\frac18-\frac14\Big(1+\frac1\lambda\Big)^{-4}=-0.075\,\mathrm{Ha}^* .$$

The computed binding is 3.9 meV, 40% below the ideal value. With Debye screening only on the semiconductor side the donor potential is screened less, and the binding is about 4.4 meV.

**Occupation.** Let the level hold at most one electron, of either spin, and let the band be non-degenerate. Then $n=N_ce^{\mu_F/k_BT}$, where $\mu_F$ is the Fermi level measured from the band edge and $N_c=2(mk_BT/2\pi\hbar^2)^{3/2}=3.5\times10^{18}$ cm$^{-3}$. The occupied-to-empty ratio is

$$w=\frac{2n}{N_c}\,e^{B/k_BT}=2(0.00284)\,e^{6.38/25.85}=0.0073,$$

so the ground level is occupied 0.7% of the time. Excited states are left out of this count. Because $B<k_BT$, each of them carries nearly the same weight; the screened potential above has seven bound orbital states, which together are occupied about 4% of the time. This count is only indicative: three of the seven are bound by less than 0.1 meV and have $\langle r\rangle$ near 90 nm, about twice the spacing of donors at this density, and at $1.1\times10^{16}$ cm$^{-3}$ only five remain.

## 8. Use in a device model

The parameters above resemble a tin-oxide thin-film transistor near flat band, but the density of $10^{16}$ cm$^{-3}$ is an assumption. A greater density shortens the screening length and weakens the binding further; in the screened potential of Section 7 the level disappears at $\lambda=4.5$, near $1.5\times10^{17}$ cm$^{-3}$. This threshold belongs to the model potential: a sphere of radius one Debye length holds about three electrons at $10^{16}$ cm$^{-3}$ and fewer than one at the threshold, where Debye screening is no longer reliable. If donors are as dense as the carriers, their spacing is about 46 nm, four times $\langle r\rangle$; heavier doping makes neighbouring states overlap. A thin channel is not a half-space for this electron: with a second hard wall, the binding below the lowest subband is 13 meV at 12 nm thickness, 8.5 meV at 25 nm and 6.9 meV at 50 nm. The static permittivity is appropriate here: with a rough phonon energy of 80 meV, the polaron radius $\hbar/\sqrt{2m\hbar\omega}$ is 1.3 nm, far smaller than the orbit. SnO2 also has softer polar modes, roughly 35 meV, for which the radius is 2 nm; this still suffices at flat band but is less safe for a binding of 18 meV.

Taken alone, as a uniform field with no free electrons, the gate field moves the binding most among the cases of Section 7, from 6.4 to 18 meV at 0.1 MV/cm; in an n-type channel the electrons it accumulates screen the donor and roughly cancel this gain. That is a modest field: without interface charge it corresponds to $0.1\times12/3.9=0.31$ MV/cm in the oxide, against a rough breakdown field of 10 MV/cm. At flat band the image charges are the largest of the corrections in Section 7, for a donor on the wall of a thick layer at $10^{16}$ cm$^{-3}$; a 12 nm channel (13 meV) or a donor 2 nm deep (13.6 meV) moves the level further.

The value $\mathrm{Ry}^*/4$ is therefore suited to testing a solver at flat band, with equal permittivities, a hard wall and no free carriers. As an input for a real interface it should be replaced by a calculation that includes images, field and screening together. At flat band, 300 K and the density used here, the donor can be treated as ionized: even with the image-enhanced binding of 11.1 meV, the occupied-to-empty ratio of the ground level is $2(0.00284)\,e^{11.1/25.85}=0.0087$, and the excited levels raise the total to roughly 6% in a simple model with images and Debye screening together. This does not carry over to the gate field above, which draws electrons to the wall and raises their density there.
